# Na3Bi-type Dirac points: location, rotational protection and symmetry-breaking gap: a program that tests the result

```python
# Dirac semimetal model of Na3Bi type, basis S+1/2, P+3/2, S-1/2, P-3/2.
# Mass M = M0 - M1 kz^2 - M2 (kx^2+ky^2); in-plane coupling A;
# coupling B = B1 kz + B3 kz (kx+i ky)^2, where B1 breaks the 3-fold axis;
# D kz is another axis-breaking term, added to A (kx +- i ky);
# C1, C2 give the part of the energy common to all four states.
# Results under test: nodes at kz = +-sqrt(M0/M1) on the axis, protected by
# a 3-, 4- or 6-fold axis together with inversion times time reversal (PT);
# smallest direct gap 2|B1| sqrt(M0/M1 - B1^2/(4 M1^2)) when B1 is present,
# provided that B1^2 < 2 M0 M1, D = 0 and A^2 is large enough.
# Units: eV and angstrom.
import numpy as np
from scipy.optimize import minimize, minimize_scalar
from scipy.constants import hbar, e as charge

M0, M1, M2, A = -0.2, -5.0, -8.0, 2.5
C1, C2, B3, B1 = 3.0, -4.0, 10.0, 0.1
JZ = np.array([0.5, 1.5, -0.5, -1.5])
rng = np.random.default_rng(7)


def hamiltonian(k, m0=M0, a=A, b1=0.0, b3=0.0, d=0.0, c1=0.0, c2=0.0):
    k = np.asarray(k, float)
    kx, ky, kz = k[..., 0], k[..., 1], k[..., 2]
    plane2 = kx**2 + ky**2
    kp = kx + 1j * ky
    b = b1 * kz + b3 * kz * kp**2
    h = np.zeros(k.shape[:-1] + (4, 4), complex)
    h[..., 0, 1] = a * kp + d * kz
    h[..., 2, 3] = -(a * np.conj(kp) + d * kz)
    h[..., 0, 3] = np.conj(b)
    h[..., 1, 2] = np.conj(b)
    h = h + np.conj(np.swapaxes(h, -1, -2))
    mass = m0 - M1 * kz**2 - M2 * plane2
    common = c1 * kz**2 + c2 * plane2
    for i, sign in enumerate((1, -1, 1, -1)):
        h[..., i, i] = common + sign * mass
    return h


def gap_squared(levels):
    return (levels[..., 2] - levels[..., 1])**2


def polish(score, start, **params):
    def target(k):
        return float(score(np.linalg.eigvalsh(hamiltonian(k, **params))))
    point = np.array(start, float)
    for step in (0.02, 0.003):
        simplex = np.vstack([point, point + step * np.eye(3)])
        found = minimize(target, point, method="Nelder-Mead",
                         options=dict(initial_simplex=simplex, xatol=1e-9,
                                      fatol=1e-15, maxiter=1500))
        point = found.x
    return found.fun, point


axis_points = np.linspace(-0.4, 0.4, 33)
grid = np.stack(np.meshgrid(axis_points, axis_points, axis_points,
                            indexing="ij"), -1).reshape(-1, 3)


def global_minimum(score, **params):
    values = score(np.linalg.eigvalsh(hamiltonian(grid, **params)))
    return polish(score, grid[np.argmin(values)], **params)


def smallest_gap(**params):
    value, point = global_minimum(gap_squared, **params)
    return np.sqrt(value), point


print(f"M0 = {M0} eV, M1 = {M1} eV A^2, M2 = {M2} eV A^2")
print(f"A = {A} eV A, B1 = {B1} eV A, B3 = {B3} eV A^3")
print(f"C1 = {C1} eV A^2, C2 = {C2} eV A^2")

# Spectrum at random wave vectors, from diagonalization.
for k in rng.uniform(-0.3, 0.3, (20, 3)):
    levels = np.linalg.eigvalsh(hamiltonian(k, b1=B1, b3=B3, c1=C1, c2=C2))
    w = k[0]**2 + k[1]**2
    coupling = B1 * k[2] + B3 * k[2] * (k[0] + 1j * k[1])**2
    root = np.sqrt((M0 - M1*k[2]**2 - M2*w)**2 + A*A*w + abs(coupling)**2)
    centre = C1 * k[2]**2 + C2 * w
    assert np.allclose(levels, centre + root * np.array([-1, -1, 1, 1]),
                       atol=1e-11)

# Nodes found by search from random starting points.
k_dirac = np.sqrt(M0 / M1)
signs = set()
for start_sign in (1, -1):
    for trial in range(6):
        start = rng.uniform(-0.25, 0.25, 3)
        start[2] = start_sign * rng.uniform(0.08, 0.3)
        value, point = polish(gap_squared, start, b3=B3)
        assert np.sqrt(value) < 1e-5
        sign = np.sign(point[2])
        assert np.linalg.norm(point - [0, 0, sign * k_dirac]) < 1e-5
        signs.add(int(sign))
assert signs == {1, -1}
normal_gap, normal_point = smallest_gap(m0=-M0, b3=B3)
assert abs(normal_gap - 2 * abs(M0)) < 1e-6
print(f"Dirac points: kz = +-{k_dirac:.4f} 1/A, kx = ky = 0")
print(f"smallest gap with M0 reversed in sign: {normal_gap:.4f} eV")

# Slopes at the node from central positions just beside it.
delta = 1e-5
slopes = []
for direction in ([0, 0, 1], [1, 0, 0]):
    pair = []
    for side in (1, -1):
        k = np.array([0, 0, k_dirac]) + side * delta * np.array(direction)
        levels = np.linalg.eigvalsh(hamiltonian(k, b3=B3))
        pair.append((levels[2] - levels[1]) / (2 * delta))
    slopes.append(np.mean(pair))
assert abs(slopes[0] - 2 * np.sqrt(M0 * M1)) < 1e-3
assert abs(slopes[1] - abs(A)) < 1e-3
for name, slope in zip(("along z", "in plane"), slopes):
    speed = slope * charge * 1e-10 / hbar
    print(f"slope {name}: {slope:.3f} eV A, speed {speed:.3e} m/s")


# Symmetry of the full Hamiltonian.
def rotation(n):
    return np.diag(np.exp(-2j * np.pi * JZ / n))


def rotation_error(n, **params):
    angle = 2 * np.pi / n
    c, s = np.cos(angle), np.sin(angle)
    turn = np.array([[c, -s, 0], [s, c, 0], [0, 0, 1]])
    k = np.array([0.11, -0.07, 0.16])
    u = rotation(n)
    return np.abs(hamiltonian(turn @ k, **params)
                  - u @ hamiltonian(k, **params) @ u.conj().T).max()


for n in (2, 3, 4, 6):
    assert rotation_error(n, b3=B3) < 1e-12
assert rotation_error(2, b1=B1, b3=B3) < 1e-12
assert rotation_error(3, b1=B1, b3=B3) > 1e-3
assert rotation_error(2, d=0.3) > 1e-3
parity = np.diag([1, -1, 1, -1])
flip = np.kron(np.array([[0, 1], [-1, 0]]), np.eye(2))
for params in (dict(b1=B1, b3=B3), dict(d=0.3, b3=B3)):
    k = np.array([0.12, 0.05, -0.17])
    h, h_minus = hamiltonian(k, **params), hamiltonian(-k, **params)
    assert np.allclose(parity @ h @ parity, h_minus)
    assert np.allclose(flip @ h.conj() @ flip.T, h_minus)
pt = flip @ parity
assert np.allclose(pt @ pt.conj(), -np.eye(4))


# Matrices allowed on the axis: average over the rotations, then over PT.
def symmetrize(matrix, n):
    u = rotation(n)
    total = np.zeros((4, 4), complex)
    for m in range(n):
        um = np.linalg.matrix_power(u, m)
        total += um @ matrix @ um.conj().T / n
    return (total + pt @ total.conj() @ pt.conj().T) / 2


pauli = [np.eye(2), np.array([[0, 1], [1, 0]]),
         np.array([[0, -1j], [1j, 0]]), np.diag([1, -1])]
hermitian_basis = [np.kron(p, q) / 2 for p in pauli for q in pauli]
print("rotation phases / pi for S+1/2, P+3/2, S-1/2, P-3/2; allowed matrices")
counts = {}
for n in (1, 2, 3, 4, 6):
    counts[n] = sum(np.trace(g @ symmetrize(g, n)).real
                    for g in hermitian_basis)
    phases = np.angle(np.diag(rotation(n))) / np.pi
    text = " ".join(f"{p:+.3f}" for p in phases)
    print(f"  {n}-fold axis: {text}; {counts[n]:.0f}")
assert np.allclose([counts[n] for n in (1, 2, 3, 4, 6)], [6, 4, 2, 2, 2])

# Random perturbation with a 3-fold or only a 2-fold axis.
raw = rng.normal(size=(4, 4)) + 1j * rng.normal(size=(4, 4))
raw = 0.01 * (raw + raw.conj().T)
for n in (3, 2):
    extra = symmetrize(raw, n)

    def axis_gap_squared(kz):
        return gap_squared(np.linalg.eigvalsh(
            hamiltonian([0, 0, kz]) + extra))

    found = minimize_scalar(axis_gap_squared, bounds=(0.02, 0.39),
                            method="bounded", options=dict(xatol=1e-11))
    gap = np.sqrt(found.fun)
    shift = (extra[0, 0] - extra[1, 1]).real / 2
    assert abs(found.x - np.sqrt((M0 + shift) / M1)) < 1e-5
    if n == 3:
        assert np.allclose(extra, np.diag(np.diag(extra)))
        assert gap < 1e-6
    else:
        assert gap > 1e-4 and abs(gap - 2 * abs(extra[0, 3])) < 1e-6
    print(f"random {n}-fold term: mass shift {1e3*shift:.2f} meV, "
          f"kz {found.x:.4f} 1/A, gap {1e3*gap:.3f} meV")


# Gap opened by B1 kz.
def gap_formula(b1):
    return 2 * abs(b1) * np.sqrt(M0 / M1 - b1**2 / (4 * M1**2))


print(f"threshold B1 = sqrt(2 M0 M1) = {np.sqrt(2*M0*M1):.4f} eV A")
print(f"A^2 = {A*A:.3f}, 2 M0 M2 = {2*M0*M2:.3f} eV^2 A^2")
print("B1 (eV A), smallest direct gap, 2|B1|kD (meV), |kz| there (1/A)")
for b1 in (0.1, 0.5, 1.0, 2.0):
    gap, point = smallest_gap(b1=b1)
    if b1**2 < 2 * M0 * M1:
        expected = gap_formula(b1)
        kz_expected = np.sqrt(M0 / M1 - b1**2 / (2 * M1**2))
    else:
        expected, kz_expected = 2 * abs(M0), 0.0
    assert abs(gap - expected) < 1e-6
    assert np.linalg.norm(np.abs(point) - [0, 0, kz_expected]) < 2e-5
    print(f"  {b1:.1f}  {1e3*gap:.2f}  {2e3*b1*k_dirac:.2f}  "
          f"{abs(point[2]):.4f}")

# Weak in-plane coupling moves the minimum into the plane kz = 0.
weak_a = 0.5
gap, point = smallest_gap(a=weak_a, b1=1.0)
plane_formula = 2 * weak_a * np.sqrt(M0 / M2 - weak_a**2 / (4 * M2**2))
assert abs(gap - plane_formula) < 1e-6 and abs(point[2]) < 1e-5
assert gap < gap_formula(1.0) - 0.01
print(f"A = {weak_a} eV A, B1 = 1 eV A: gap {1e3*gap:.2f} meV at kz = 0, "
      f"in-plane k {np.hypot(point[0], point[1]):.4f} 1/A")

# Influence of the cubic coupling on the minimum on the axis.
u_star = M0 / M1 - B1**2 / (2 * M1**2)
for cubic in (B3, 1000.0):
    needed = B1**2 * M2 / M1 + 2 * abs(B1 * cubic) * u_star
    gap, point = smallest_gap(b1=B1, b3=cubic)
    if A * A > needed:
        assert abs(gap - gap_formula(B1)) < 1e-6
    else:
        assert gap < 0.999 * gap_formula(B1)
        assert np.hypot(point[0], point[1]) > 1e-3
    print(f"B3 = {cubic:.0f} eV A^3: A^2 must exceed {needed:.3f} eV^2 A^2, "
          f"gap {1e3*gap:.2f} meV")

# Indirect gap, with the common energy included.
full = dict(b1=B1, b3=B3, c1=C1, c2=C2)
upper, k_upper = global_minimum(lambda x: x[..., 2], **full)
lower, k_lower = global_minimum(lambda x: -x[..., 1], **full)
indirect = upper + lower
assert abs(indirect - gap_formula(B1) * np.sqrt(1 - (C1/M1)**2)) < 1e-6
print(f"conduction minimum {1e3*upper:.2f} meV at |kz| {abs(k_upper[2]):.4f}")
print(f"valence maximum {-1e3*lower:.2f} meV at |kz| {abs(k_lower[2]):.4f}")
print(f"indirect gap {1e3*indirect:.2f} meV (kz in 1/A)")

# The axis-breaking term D moves the node without gapping it if B = 0;
# with the B3 term present, a small gap opens.
D = 0.3
kz_moved = np.sqrt(M0 / (M1 + M2 * D**2 / A**2))
kx_moved = -D * kz_moved / A
gap, point = smallest_gap(d=D)
assert gap < 1e-5
point = point * np.sign(point[2])
assert np.linalg.norm(point - [kx_moved, 0, kz_moved]) < 1e-5
axis_levels = np.linalg.eigvalsh(hamiltonian([0, 0, k_dirac], d=D))
axis_gap = axis_levels[2] - axis_levels[1]
assert axis_gap > 0.05
cubic_gap, _ = smallest_gap(d=D, b3=B3)
estimate = 2 * abs(B3 * kz_moved * kx_moved**2)
assert 0.95 * estimate < cubic_gap < 1.0001 * estimate
print(f"D = {D} eV A: node at kx {point[0]:.4f}, kz {point[2]:.4f} 1/A")
print(f"  splitting left at the old node: {1e3*axis_gap:.2f} meV")
print(f"  gap with B3: {1e3*cubic_gap:.3f} meV, "
      f"estimate {1e3*estimate:.3f} meV")

print("no test failed")
```

Printed output:

```
M0 = -0.2 eV, M1 = -5.0 eV A^2, M2 = -8.0 eV A^2
A = 2.5 eV A, B1 = 0.1 eV A, B3 = 10.0 eV A^3
C1 = 3.0 eV A^2, C2 = -4.0 eV A^2
Dirac points: kz = +-0.2000 1/A, kx = ky = 0
smallest gap with M0 reversed in sign: 0.4000 eV
slope along z: 2.000 eV A, speed 3.039e+05 m/s
slope in plane: 2.500 eV A, speed 3.798e+05 m/s
rotation phases / pi for S+1/2, P+3/2, S-1/2, P-3/2; allowed matrices
  1-fold axis: -1.000 -1.000 +1.000 +1.000; 6
  2-fold axis: -0.500 +0.500 +0.500 -0.500; 4
  3-fold axis: -0.333 -1.000 +0.333 +1.000; 2
  4-fold axis: -0.250 -0.750 +0.250 +0.750; 2
  6-fold axis: -0.167 -0.500 +0.167 +0.500; 2
random 3-fold term: mass shift 3.94 meV, kz 0.1980 1/A, gap 0.000 meV
random 2-fold term: mass shift 3.94 meV, kz 0.1980 1/A, gap 31.349 meV
threshold B1 = sqrt(2 M0 M1) = 1.4142 eV A
A^2 = 6.250, 2 M0 M2 = 3.200 eV^2 A^2
B1 (eV A), smallest direct gap, 2|B1|kD (meV), |kz| there (1/A)
  0.1  39.95  40.00  0.1995
  0.5  193.65  200.00  0.1871
  1.0  346.41  400.00  0.1414
  2.0  400.00  800.00  0.0000
A = 0.5 eV A, B1 = 1 eV A: gap 154.99 meV at kz = 0, in-plane k 0.1518 1/A
B3 = 10 eV A^3: A^2 must exceed 0.096 eV^2 A^2, gap 39.95 meV
B3 = 1000 eV A^3: A^2 must exceed 7.976 eV^2 A^2, gap 39.00 meV
conduction minimum 135.38 meV at |kz| 0.1918
valence maximum 103.42 meV at |kz| 0.2069
indirect gap 31.96 meV (kz in 1/A)
D = 0.3 eV A: node at kx -0.0237, kz 0.1977 1/A
  splitting left at the old node: 120.00 meV
  gap with B3: 2.225 meV, estimate 2.227 meV
no test failed
```
